# Adiabatic spin kernels and the spin susceptibility of the electron gas

A magnetic field polarises the conduction electrons of a metal, and the polarisation changes the exchange-correlation potential acting on each spin. The spin kernel of time-dependent density functional theory measures this feedback. We derive the kernel and the resulting susceptibility twice: from the curvature of the total energy, and from the self-consistent response of the electrons.

## Conventions and result

Take a uniform electron gas at zero temperature on a neutralising positive background. We use Hartree atomic units, $\hbar=m_e=e^2/4\pi\varepsilon_0=1$, with energies in $E_h$ and lengths in $a_0$.

The field $B$ couples to the spins with $g=2$; orbital and spin-orbit couplings are left out. The label $\uparrow$ marks electrons whose magnetic moment points along the field. The Zeeman energy is then $-s_\sigma b$, with $b=\mu_BB$, $s_\uparrow=1$ and $s_\downarrow=-1$. Define

$$n=n_\uparrow+n_\downarrow,\qquad m=n_\uparrow-n_\downarrow,\qquad \zeta=m/n .$$

Each spin fills a Fermi sphere of radius $k_\sigma$, so

$$n_\sigma=\frac{k_\sigma^3}{6\pi^2},\qquad \frac{\partial}{\partial n_\sigma}=\frac{2\pi^2}{k_\sigma^2}\frac{\partial}{\partial k_\sigma}. \tag{1}$$

In the unpolarised gas both radii equal $k_F=(3\pi^2n)^{1/3}=(9\pi/4)^{1/3}/r_s$, where $r_s$ is the radius of a sphere holding one electron on average. The free-electron density of states at the Fermi level, per volume and **for both spins together**, is $N(0)=k_F/\pi^2$.

The spin susceptibility is $\chi_s=\partial m/\partial b$ at $b=0$. Its value without interactions is the Pauli susceptibility $\chi_P$.

Let $e_{xc}(n,\zeta)$ be the exchange-correlation energy per electron. The adiabatic local spin-density approximation takes the potential $v_{xc,\sigma}=\partial(ne_{xc})/\partial n_\sigma$ at the local, instantaneous densities. Its kernel is therefore $f_{\sigma\sigma'}\,\delta(\mathbf r-\mathbf r')\,\delta(t-t')$, with

$$f_{\sigma\sigma'}=\frac{\partial v_{xc,\sigma}}{\partial n_{\sigma'}}=\frac{\partial^2(ne_{xc})}{\partial n_\sigma\,\partial n_{\sigma'}}. \tag{2}$$

At $\zeta=0$, spin symmetry gives $f_{\uparrow\uparrow}=f_{\downarrow\downarrow}$ and $f_{\uparrow\downarrow}=f_{\downarrow\uparrow}$. We define $f_\pm=(f_{\uparrow\uparrow}\pm f_{\uparrow\downarrow})/2$. The results to be derived are

$$f_-=\frac1n\left.\frac{\partial^2e_{xc}}{\partial\zeta^2}\right|_{\zeta=0},\qquad \frac{\chi_P}{\chi_s}=1+N(0)f_- , \tag{3}$$

and, in the exchange approximation, which sets the correlation energy to zero,

$$f_{\uparrow\uparrow}=-\frac{2\pi}{k_F^2},\qquad f_{\uparrow\downarrow}=0,\qquad f_+=f_-=-\frac{\pi}{k_F^2}. \tag{4}$$

## Route 1: curvature of the energy

### Separate charge from spin

Since $n_\sigma=(n+s_\sigma m)/2$, the derivative at fixed $n$ is $\partial_m=\tfrac12(\partial_{n_\uparrow}-\partial_{n_\downarrow})$. Applying it twice at $\zeta=0$ gives

$$\frac{\partial^2(ne_{xc})}{\partial m^2}=\frac14\left(f_{\uparrow\uparrow}-2f_{\uparrow\downarrow}+f_{\downarrow\downarrow}\right)=f_- .$$

At fixed $n$ we also have $\partial_m=n^{-1}\partial_\zeta$, so the left side equals $n^{-1}\partial^2e_{xc}/\partial\zeta^2$. This is the first part of (3). The same steps with $\partial_n=\tfrac12(\partial_{n_\uparrow}+\partial_{n_\downarrow})$ give $f_+=\partial^2(ne_{xc})/\partial n^2$.

### Minimise the energy in the field

Summing $k^2/2$ over both Fermi spheres gives the kinetic energy per volume,

$$u_{\rm kin}=\sum_\sigma\int_0^{k_\sigma}\frac{k^2\,dk}{2\pi^2}\,\frac{k^2}{2}=\sum_\sigma\frac{k_\sigma^5}{20\pi^2}.$$

By (1), its first derivative with respect to $n_\sigma$ is $k_\sigma^2/2$ and its second is $2\pi^2/k_\sigma$. There is no mixed derivative, so at $\zeta=0$

$$\frac{\partial^2u_{\rm kin}}{\partial m^2}=\frac14\cdot2\cdot\frac{2\pi^2}{k_F}=\frac1{N(0)}.$$

Polarising the gas at fixed $n$ leaves it neutral and costs no Hartree energy. Without the field the energy is even in $m$. The total energy per volume is thus

$$u(m)=u(0)+\frac12\left[\frac1{N(0)}+f_-\right]m^2-bm+O(m^4).$$

If the bracket is positive, there is a local minimum at

$$m=\frac{N(0)\,b}{1+N(0)f_-}$$

to first order in $b$. Setting $f_-=0$ identifies $\chi_P=N(0)$, and the second part of (3) follows.

### Evaluate the exchange energy in real space

For a Slater determinant of plane waves, the one-particle density matrix of spin $\sigma$ at separation $r$ is

$$\rho_\sigma(r)=\int_{k<k_\sigma}\frac{d^3k}{(2\pi)^3}\,e^{i\mathbf k\cdot\mathbf r}=3n_\sigma\frac{j_1(k_\sigma r)}{k_\sigma r}.$$

Here $j_0(x)=\sin x/x$ and $j_1(x)=\sin x/x^2-\cos x/x$ are spherical Bessel functions. Exchange couples electrons of equal spin, and its energy per volume is

$$ne_x=-\frac12\sum_\sigma\int d^3r\,\frac{\rho_\sigma(r)^2}{r}=-\sum_\sigma\frac{18\pi n_\sigma^2}{k_\sigma^2}\int_0^\infty\frac{j_1(x)^2}{x}\,dx .$$

The relations $j_0'=-j_1$ and $j_1'=j_0-2j_1/x$ give $(j_0^2+j_1^2)'=-4j_1^2/x$. The sum $j_0^2+j_1^2$ falls from 1 at the origin to 0 at infinity, so the integral is $1/4$. With (1),

$$ne_x=-\sum_\sigma\frac{k_\sigma^4}{8\pi^3}. \tag{5}$$

Differentiating with (1) gives

$$v_{x,\sigma}=-\frac{k_\sigma}{\pi},\qquad f_{\sigma\sigma'}=-\frac{2\pi}{k_\sigma^2}\,\delta_{\sigma\sigma'},$$

which is (4) at $k_\sigma=k_F$.

To see the same result in terms of $\zeta$, insert $k_\sigma=k_F(1+s_\sigma\zeta)^{1/3}$ into (5):

$$e_x=-\frac{3k_F}{8\pi}\left[(1+\zeta)^{4/3}+(1-\zeta)^{4/3}\right].$$

Its second derivative at $\zeta=0$ is $-k_F/3\pi$. Division by $n=k_F^3/3\pi^2$ gives $f_-=-\pi/k_F^2$.

## Route 2: self-consistent response

This route obtains the susceptibility from a feedback equation and the exchange kernel from single-particle energies. No total energy is evaluated or minimised.

### Close the feedback loop

Apply a weak potential energy $\phi-s_\sigma b$, with both terms varying as $e^{i(\mathbf q\cdot\mathbf r-\omega t)}$. The Kohn-Sham electrons are independent particles moving in an effective potential that reproduces the spin densities. First-order perturbation theory gives their response, summed over both spins, as the Lindhard function

$$\chi_0(q,\omega)=2\int\frac{d^3k}{(2\pi)^3}\,\frac{\Theta_{\mathbf k}-\Theta_{\mathbf k+\mathbf q}}{\omega+\epsilon_{\mathbf k}-\epsilon_{\mathbf k+\mathbf q}+i0^+},$$

where $\epsilon_{\mathbf k}=k^2/2$, and $\Theta_{\mathbf k}$ is 1 inside the Fermi sphere and 0 outside.

Each spin responds with $\chi_0/2$ to the sum of the applied, Hartree and exchange-correlation potentials:

$$\delta n_\sigma=\frac{\chi_0}{2}\left[\phi-s_\sigma b+\frac{4\pi}{q^2}\,\delta n+\sum_{\sigma'}f_{\sigma\sigma'}\,\delta n_{\sigma'}\right].$$

Adding and subtracting the equations for the two spins separates the channels:

$$\delta n=\chi_0\left[\phi+\left(\frac{4\pi}{q^2}+f_+\right)\delta n\right],\qquad m=\chi_0\left[-b+f_-m\right].$$

The Hartree potential is the same for both spins and cancels from the second equation, whose solution is

$$\frac mb=\frac{-\chi_0(q,\omega)}{1-f_-\chi_0(q,\omega)}. \tag{6}$$

For a static, uniform field, set $\omega=0$ first and then let $q\to0$. The quotient in the Lindhard function becomes $\partial\Theta/\partial\epsilon=-\delta(\epsilon-k_F^2/2)$, so

$$\chi_0\to-\frac1{\pi^2}\int_0^\infty k^2\,\delta\!\left(\frac{k^2-k_F^2}{2}\right)dk=-\frac{k_F}{\pi^2}=-N(0).$$

Equation (6) then gives $\chi_s=N(0)/[1+N(0)f_-]$, and $\chi_P=N(0)$ when the feedback is removed.

The feedback term $f_-m$ is half the difference of the two spin potentials. By the definition of those potentials, $(v_{xc,\uparrow}-v_{xc,\downarrow})/2=\partial e_{xc}/\partial\zeta$. Expanding this to first order in $\zeta=m/n$ gives $f_-=n^{-1}\partial^2e_{xc}/\partial\zeta^2$, which completes (3).

### Match the potential at the Fermi surface

In Hartree-Fock theory a plane wave has energy $k^2/2+\Sigma_\sigma(k)-s_\sigma b$, with the exchange self-energy

$$\Sigma_\sigma(k)=-\int_{p<k_\sigma}\frac{d^3p}{(2\pi)^3}\,V(|\mathbf k-\mathbf p|),\qquad V(Q)=\frac{4\pi}{Q^2+\lambda^2}.$$

The parameter $\lambda$ keeps intermediate terms finite; the Coulomb interaction is recovered as $\lambda\to0$.

In equilibrium each spin is filled up to the chemical potential $\mu$:

$$\frac{k_\sigma^2}{2}+\Sigma_\sigma(k_\sigma)-s_\sigma b=\mu .$$

The Kohn-Sham gas obeys this condition with $v_{x,\sigma}$ in place of $\Sigma_\sigma(k_\sigma)$. Requiring equal spin densities at equal $\mu$ and $b$ fixes $v_{x,\sigma}=\Sigma_\sigma(k_\sigma)$. Because $\Sigma_\uparrow$ does not depend on $n_\downarrow$, we have $f_{\uparrow\downarrow}=0$.

### Move the Fermi surface

Increase $k_\uparrow$ from $k_F$ by $\delta k$, which adds the density $\delta n_\uparrow=k_F^2\,\delta k/2\pi^2$. Let $\theta$ be the angle between two wavevectors on the Fermi surface, so that $Q^2=2k_F^2(1-\cos\theta)$. Write the angular average as $\langle\cdots\rangle=\tfrac12\int_{-1}^1(\cdots)\,d\cos\theta$. The potential $\Sigma_\uparrow(k_\uparrow)$ changes in two ways.

**A shell of states is filled.** The added electrons contribute $-\langle V\rangle\,\delta n_\uparrow$, where

$$\langle V\rangle=\frac{\pi}{k_F^2}\ln\left(1+\frac{4k_F^2}{\lambda^2}\right).$$

**The point of evaluation moves outward.** This contributes $\Sigma_\uparrow'(k_F)\,\delta k$, with the slope taken at fixed occupation. Since $\nabla_{\mathbf k}V=-\nabla_{\mathbf p}V$, the divergence theorem turns the gradient of $\Sigma_\uparrow$ into an integral over the Fermi surface. Its radial component is

$$\Sigma_\uparrow'(k_F)=\oint\frac{dS}{(2\pi)^3}\,V\cos\theta=\frac{k_F^2}{2\pi^2}\langle V\cos\theta\rangle .$$

The second contribution is therefore $+\langle V\cos\theta\rangle\,\delta n_\uparrow$.

Add the two and use $V(1-\cos\theta)=(4\pi-\lambda^2V)/2k_F^2$:

$$f_{\uparrow\uparrow}=-\langle V(1-\cos\theta)\rangle=-\frac{2\pi}{k_F^2}\left[1-\frac{\lambda^2}{4k_F^2}\ln\left(1+\frac{4k_F^2}{\lambda^2}\right)\right].$$

Each contribution diverges logarithmically as $\lambda\to0$, but their sum tends to $-2\pi/k_F^2$. Together with $f_{\uparrow\downarrow}=0$, this is (4).

## The enhancement in a model metal line

Combining (3) and (4) gives, in the exchange approximation,

$$\frac{\chi_s}{\chi_P}=\frac{1}{1-1/(\pi k_F)}=\frac1{1-r_s/r_c},\qquad r_c=\pi\left(\frac{9\pi}{4}\right)^{1/3}. \tag{7}$$

For $r_s$ below $r_c$ = 6.03, the unpolarised state is a local energy minimum and exchange raises the susceptibility above the Pauli value.

Model an aluminium line as a uniform gas with an assumed density parameter $r_s$ = 2.07. The following values belong to this model, with exchange and without correlation. Kernels convert with the unit $E_ha_0^3$ and $N(0)$ with its inverse. The magnetisation is $M=\mu_Bm$, so the dimensionless SI susceptibility $\mu_0\,\partial M/\partial B$ is $\mu_0\mu_B^2\chi_s$.

| Quantity | Model value |
|---|---|
| Electron density $n$ | 1.82 × 10²³ cm⁻³ |
| Fermi wavevector $k_F$ | 17.5 nm⁻¹ |
| Density of states $N(0)$ | 23.3 eV⁻¹ nm⁻³ |
| Equal-spin kernel $f_{\uparrow\uparrow}$ | −29.5 meV nm³ |
| Channel kernels $f_+=f_-$ | −14.7 meV nm³ |
| Feedback $N(0)f_-$ | −0.343 |
| Enhancement $\chi_s/\chi_P$ | 1.52 |
| Pauli susceptibility, SI | 1.57 × 10⁻⁵ |
| Enhanced susceptibility, SI | 2.39 × 10⁻⁵ |

The Kohn-Sham levels of the two spins are split by $2(b-f_-m)=2b\,\chi_s/\chi_P$. At $B$ = 1 T, exchange widens the bare Zeeman splitting of 0.116 meV to 0.176 meV, and the polarisation is $\zeta$ = 1.13 × 10⁻⁵.

## What each route assumes

**Both routes** take a neutral, uniform gas at zero temperature, collinear spins, and a field coupled to spin. They work to first order in the field around the unpolarised state and require $1+N(0)f_->0$. Equation (3) holds for any $e_{xc}$ that is smooth and even in $\zeta$. Equations (4) and (7) add the exchange approximation.

**Route 1** assumes static equilibrium at a local minimum of the energy, with a uniform polarisation. Its exchange energy is that of a determinant of plane waves. It yields the curvature for static, uniform changes of density; using that curvature at finite $q$ and $\omega$ is the additional premise of the adiabatic local approximation.

**Route 2** assumes that independent electrons in an effective potential reproduce the time-dependent spin densities. Equation (6) takes the kernel to be independent of $q$ and $\omega$, and the static susceptibility follows by setting $\omega=0$ before $q\to0$. The exchange kernel rests on Hartree-Fock energies and spherical Fermi surfaces, with $\lambda$ sent to zero after the two Fermi-surface contributions have been added.